# Why heavily n-doped silicon etches faster in atomic chlorine: a program that tests the result

```python
# RESULT UNDER TEST: donors let extra chlorine on silicon become charged, with
# density n_minus ~ sqrt(2 eps N_D V / e); charged chlorine enters the lattice
# over a lower barrier, so n+ silicon etches faster than lightly doped silicon.
# Symbols: u = upward band bending / kT, eta = (E_F - E_C)/kT in the bulk,
# level = depth of the chlorine electron level below the surface E_C (eV),
# delta = further deepening of that level at the entry saddle (eV),
# f = charged fraction of the extra chlorine. SI units inside unless named.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

e, kB, eps0, hbar = sc.e, sc.k, sc.epsilon_0, sc.hbar
eps_r, gap, T0 = 11.7, 1.12, 300.0
eps_s = eps_r * eps0
N_band_300 = 3e25              # both band densities of states, rough, m^-3
sites = 1e18                  # extra chlorine, m^-2
attempt, barrier0, delta0 = 1e13, 0.80, 0.15
affinity_cl, affinity_si, height = 3.6, 4.0, 0.30e-9
hop_depth = 0.20e-9
mass_tunnel = 0.26 * sc.m_e
lattice_si = 0.543e-9
n_si = 8 / lattice_si**3
light, heavy = 1e21, 1e26     # donor densities, m^-3

image_factor = (eps_r - 1) / (eps_r + 1)
image = e * image_factor / (16 * np.pi * eps0 * height)   # eV
level0 = affinity_cl + image - affinity_si

t_grid = np.arange(0, 9, 0.04)


def fermi(j, eta):
    """Normalized Fermi-Dirac integral, with energy = t^2."""
    y = t_grid**(2 * j + 1) / (1 + np.exp(t_grid**2 - eta))
    return 2 * 0.04 * y.sum() / gamma(j + 1)


def bulk_eta(doping, T):
    nb, g = N_band_300 * (T / 300)**1.5, gap * e / (kB * T)
    return brentq(lambda x: (nb * (fermi(0.5, x) - fermi(0.5, -g - x))
                             - doping) / abs(doping), -g - 8, 8)


def sheet_charge(u, doping, eta, T):
    """Space charge per area / e from the first integral of Poisson."""
    nb, g = N_band_300 * (T / 300)**1.5, gap * e / (kB * T)
    electrons = nb * (fermi(1.5, eta) - fermi(1.5, eta - u))
    holes = nb * (fermi(1.5, -g - eta + u) - fermi(1.5, -g - eta))
    area = doping * u - electrons + holes
    return np.sqrt(max(0.0, 2 * eps_s * kB * T / e**2 * area))


def surface(doping, T=T0, level=level0, delta=delta0):
    """Self-consistent charging and etch rate; negative doping = acceptors."""
    kt = kB * T / e
    eta = bulk_eta(doping, T)

    def occupied(u):
        return 1 / (1 + 2 * np.exp(u - eta - level / kt))

    u = brentq(lambda x: (sheet_charge(x, doping, eta, T)
                          - sites * occupied(x)) / sites,
               0, (gap + 0.15) / kt, xtol=1e-13)
    f = occupied(u)
    k0 = attempt * np.exp(-barrier0 / kt)
    km = k0 * np.exp(delta / kt)
    k = (1 - f) * k0 + f * km
    return dict(u=u, eta=eta, f=f, n=sites * f, V=u * kt, k0=k0, km=km, k=k,
                rate=sites * k / (2 * n_si) * 60e9)


def ratio(**kw):
    return surface(heavy, **kw)['rate'] / surface(light, **kw)['rate']


lo, hi, ptype = surface(light), surface(heavy), surface(-heavy)
kt = kB * T0 / e
Lam = eps_s * kB * T0 / e**2

# Image energy: half the charge times the potential of the induced charge.
bound = quad(lambda r: r / (r * r + 1)**2, 0, np.inf)[0]
image_direct = 0.5 * e * image_factor * bound / (4 * np.pi * eps0 * height)
assert abs(image_direct / image - 1) < 1e-6

# Space charge: integrate the Poisson equation outward from the bulk.
for doping, s in ((light, lo), (heavy, hi)):
    eta, g = s['eta'], gap / kt

    def poisson(x, y):
        rho = doping - N_band_300 * (fermi(0.5, eta - y[0])
                                     - fermi(0.5, -g - eta + y[0]))
        return [y[1], rho / doping]

    def reached(x, y):
        return y[0] - s['u']
    reached.terminal = True
    slope = N_band_300 * (fermi(0.5, eta + 1e-3)
                          - fermi(0.5, eta - 1e-3)) / 2e-3 / doping
    sol = solve_ivp(poisson, (0, 100), [1e-3, 1e-3 * np.sqrt(slope)],
                    events=reached, rtol=1e-8, atol=1e-11)
    assert sol.status == 1
    n_ode = np.sqrt(Lam * doping) * sol.y[1, -1]
    assert abs(n_ode / s['n'] - 1) < 2e-3
    s['c'] = fermi(1.5, eta) / fermi(0.5, eta)
    s['n_dep'] = np.sqrt(2 * Lam * doping * (s['u'] - s['c']))
    assert abs(s['n_dep'] / n_ode - 1) < 0.01
    s['W'] = s['n'] / doping
    s['F'] = e * s['n'] / eps_s


# Charging: minimize the free energy instead of solving for occupation.
def free_energy(logf):
    f = np.exp(logf)
    n = f * sites
    mix = f * np.log(f) + (1 - f) * np.log(1 - f) - (1 - f) * np.log(2)
    return (mix - f * (hi['eta'] + level0 / kt)
            + (n**3 / (6 * Lam * heavy) + hi['c'] * n) / sites)


best = minimize_scalar(free_energy, bounds=(-8, -0.01), method='bounded',
                       options={'xatol': 1e-8})
assert abs(np.exp(best.x) / hi['f'] - 1) < 0.01

# Square-root law against the full self-consistent solution.
mid = surface(1e23)
power = np.log(mid['n'] / lo['n']) / np.log(100)
assert 0.48 < power < 0.55

# Barrier cycle: maximize the charged energy curve; its saddle may shift.
# Energies count from path = 0; the shift of the adsorbed minimum, which
# raises the charged barrier a little further, is left out.
path = np.linspace(0, 1.2, 12001)
charged_curve = barrier0 * np.sin(np.pi * path / 2)**2 - delta0 * path
lowering = barrier0 - charged_curve.max()
assert abs(lowering - delta0) < 0.05 * delta0

# Entry law: slowest decay of a two-state system with fast electron exchange.
exchange = 1e4 * hi['km']
cap, emi = exchange * hi['f'], exchange * (1 - hi['f'])
gen = np.array([[-cap - hi['k0'], emi], [cap, -emi - hi['km']]])
slowest = -np.linalg.eigvals(gen).real.max()
assert abs(slowest / hi['k'] - 1) < 1e-3

# Count the bonds per atom in the diamond cell.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
diff = atoms[:, None] - atoms[None]
dist = np.linalg.norm(diff - np.round(diff), axis=2)
bonds_per_atom = np.sum(abs(dist - np.sqrt(3) / 4) < 1e-6) / 2 / 8
assert bonds_per_atom == 2

# Doping type: holes must not speed up the etching, electrons must.
neutral_rate = sites * ptype['k0'] / (2 * n_si) * 60e9
assert abs(ptype['rate'] / neutral_rate - 1) < 0.01
assert hi['rate'] / lo['rate'] > 10

# Discrete ions on the interface: square lattice, spacing = 1/sqrt(n).
# The level shifts hold only for ions there, not at the height used for level0.
# The field pulls hold the donor field constant over the hop, though it falls
# with depth, so they are upper estimates.
ix = np.arange(-200, 201)
R = np.hypot(*np.meshgrid(ix, ix)).ravel()
R = R[R <= 200]
others = R[R > 0]
pair = e / (2 * np.pi * (eps0 + eps_s))       # volt metre
depth = 2.0
normal_sum = (np.sum(depth / (R**2 + depth**2)**1.5)
              + 2 * np.pi * depth / np.hypot(200, depth))
donor_field = hi['F'] * eps0 / (eps0 + eps_s)  # donors and their images
assert abs((donor_field + pair * hi['n'] * normal_sum) / hi['F'] - 1) < 1e-3
a = 1 / np.sqrt(hi['n'])
d = hop_depth / a
neighbour_pull = pair / a * np.sum(1 / others - 1 / np.hypot(others, d))
pull_discrete = donor_field * hop_depth + neighbour_pull
pull_macro = hi['F'] * hop_depth
alpha = 0.002
madelung = (np.pi * np.sqrt(np.pi / alpha)
            - np.sum(np.exp(-alpha * others**2) / others))
assert abs(madelung / (2 * np.sqrt(np.pi)) - 1) < 0.15  # empty-disc estimate
shift_hi = pair * madelung * np.sqrt(hi['n'])
shift_lo = pair * madelung * np.sqrt(lo['n'])
hi_disc = surface(heavy, level=level0 + shift_hi)
lo_disc = surface(light, level=level0 + shift_lo)

# Electron supply: over the barrier, and by tunnelling through it.
# The Richardson constant is the free-electron one; silicon's directional
# masses about double the supply over the barrier, which then exceeds demand.
richardson = 4 * np.pi * sc.m_e * kB**2 / sc.h**3
speed = np.sqrt(8 * kB * T0 / (np.pi * mass_tunnel))
for doping, s in ((light, lo), (heavy, hi)):
    s['over'] = richardson * T0**2 * np.exp(s['eta'] - s['u'])
    e00 = e * hbar / 2 * np.sqrt(doping / (mass_tunnel * eps_s)) / e
    s['wkb'] = s['V'] / e00
    width = np.sqrt(2 * eps_s * s['V'] / (e * doping))
    action = quad(lambda x: 2 * np.sqrt(2 * mass_tunnel * e * s['V'])
                  * (1 - x) / hbar * width, 0, 1)[0]
    assert abs(action / s['wkb'] - 1) < 1e-6
    s['demand'] = s['n'] * s['km']
tunnel_flux = heavy * speed / 4 * np.exp(-hi['wkb'])
assert tunnel_flux > hi['demand']

pressure = 0.010 * sc.torr
mass_cl = 35.45 * sc.atomic_mass
gas_flux = pressure / np.sqrt(2 * np.pi * mass_cl * kB * T0)
chlorine_use = 2 * sites * hi['k']            # entering plus capping atoms
assert gas_flux > 10 * chlorine_use


def activation(doping):
    r1, r2 = surface(doping, T=290)['rate'], surface(doping, T=310)['rate']
    return np.log(r2 / r1) * kB / e / (1 / 290 - 1 / 310)


print(f"T = {T0:.0f} K, kT = {kt:.5f} eV, gap = {gap} eV, eps_r = {eps_r}")
print(f"band density of states (each) = {N_band_300/1e6:.1e} cm^-3")
print(f"extra chlorine = {sites/1e4:.1e} cm^-2; Si = {n_si/1e6:.3e} cm^-3")
print(f"attempt frequency = {attempt:.1e} s^-1; B0 = {barrier0:.2f} eV")
print(f"affinities Cl, Si = {affinity_cl}, {affinity_si} eV (rough)")
print(f"image energy at {height*1e9:.2f} nm = {image:.3f} eV")
print(f"chlorine level below surface E_C = {level0:.3f} eV")
print(f"assumed deepening at saddle = {delta0:.3f} eV")
z_same = height * image / (image + delta0)
print(f"image height giving that deepening = {z_same*1e9:.3f} nm")
print(f"saddle lowering, shift of adsorbed minimum left out = {lowering:.4f} eV")
print(f"k0 = {lo['k0']:.3f} s^-1, k_minus = {lo['km']:.1f} s^-1")
print(f"k_minus/k0 = {lo['km']/lo['k0']:.1f}")
print(f"Si-Si bonds per atom = {bonds_per_atom:.0f}")
for name, s in (("light 1e15", lo), ("heavy 1e20", hi)):
    print(f"-- {name} cm^-3: bulk E_F-E_C = {s['eta']*kt:.3f} eV")
    print(f"   bending V = {s['V']:.3f} V, c = {s['c']:.3f}")
    print(f"   n_minus = {s['n']/1e4:.3e} cm^-2, f = {s['f']:.3e}")
    print(f"   depletion formula n_minus = {s['n_dep']/1e4:.3e} cm^-2")
    print(f"   width = {s['W']*1e9:.2f} nm, field = {s['F']/1e8:.4f} MV/cm")
    print(f"   etch rate = {s['rate']:.3f} nm/min")
    print(f"   electron demand = {s['demand']/1e4:.2e} cm^-2 s^-1")
    print(f"   thermionic supply, free-electron constant = {s['over']/1e4:.2e} cm^-2 s^-1")
    print(f"   tunnelling exponent = {s['wkb']:.2f}")
print(f"etch-rate ratio heavy/light = {hi['rate']/lo['rate']:.1f}")
print(f"power of N_D in n_minus, 1e15 to 1e17 = {power:.3f}")
for doping in (1e23, 1e24, 1e25):
    s = surface(doping)
    print(f"N_D {doping/1e6:.0e} cm^-3: f = {s['f']:.2e}, "
          f"rate = {s['rate']:.3f} nm/min")
print(f"p-type 1e20 cm^-3: f = {ptype['f']:.1e}, "
      f"rate = {ptype['rate']:.3f} nm/min")
for lev in (0.4, 0.8):
    print(f"ratio if level depth = {lev:.1f} eV: {ratio(level=lev):.1f}")
for dlt in (0.0, 0.05, 0.10, 0.20):
    print(f"ratio if deepening = {dlt:.2f} eV: {ratio(delta=dlt):.2f}")
print(f"discrete-charge level shift, heavy = {shift_hi:.3f} eV")
print(f"discrete-charge level shift, light = {shift_lo:.3f} eV")
print(f"ratio with these shifts, ions on the interface only = {hi_disc['rate']/lo_disc['rate']:.1f}")
print(f"inward hop in field = {hop_depth*1e9:.2f} nm")
print(f"field pull, discrete ion, constant donor field = {pull_discrete:.4f} eV, "
      f"k_minus factor {np.exp(pull_discrete/kt):.2f}")
print(f"field pull, macroscopic, constant donor field = {pull_macro:.4f} eV, "
      f"k_minus factor {np.exp(pull_macro/kt):.1f}")
print(f"heavy tunnelling supply = {tunnel_flux/1e4:.1e} cm^-2 s^-1")
print(f"Cl flux at {pressure/sc.torr*1e3:.0f} mTorr = "
      f"{gas_flux/1e4:.2e} cm^-2 s^-1")
print(f"Cl use on heavy Si = {chlorine_use/1e4:.2e} cm^-2 s^-1")
print(f"model activation energy, light = {activation(light):.3f} eV")
print(f"model activation energy, heavy = {activation(heavy):.3f} eV")
print("finished without a failed check")
```

It prints:

```
T = 300 K, kT = 0.02585 eV, gap = 1.12 eV, eps_r = 11.7
band density of states (each) = 3.0e+19 cm^-3
extra chlorine = 1.0e+14 cm^-2; Si = 4.997e+22 cm^-3
attempt frequency = 1.0e+13 s^-1; B0 = 0.80 eV
affinities Cl, Si = 3.6, 4.0 eV (rough)
image energy at 0.30 nm = 1.011 eV
chlorine level below surface E_C = 0.611 eV
assumed deepening at saddle = 0.150 eV
image height giving that deepening = 0.261 nm
saddle lowering, shift of adsorbed minimum left out = 0.1471 eV
k0 = 0.364 s^-1, k_minus = 120.4 s^-1
k_minus/k0 = 331.0
Si-Si bonds per atom = 2
-- light 1e15 cm^-3: bulk E_F-E_C = -0.267 eV
   bending V = 0.511 V, c = 1.000
   n_minus = 7.933e+10 cm^-2, f = 7.933e-04
   depletion formula n_minus = 7.922e+10 cm^-2
   width = 793.29 nm, field = 0.0123 MV/cm
   etch rate = 0.275 nm/min
   electron demand = 9.55e+12 cm^-2 s^-1
   thermionic supply, free-electron constant = 5.83e+12 cm^-2 s^-1
   tunnelling exponent = 1518.36
-- heavy 1e20 cm^-3: bulk E_F-E_C = 0.060 eV
   bending V = 0.677 V, c = 1.556
   n_minus = 2.869e+13 cm^-2, f = 2.869e-01
   depletion formula n_minus = 2.869e+13 cm^-2
   width = 2.87 nm, field = 4.4378 MV/cm
   etch rate = 20.890 nm/min
   electron demand = 3.45e+15 cm^-2 s^-1
   thermionic supply, free-electron constant = 2.96e+15 cm^-2 s^-1
   tunnelling exponent = 6.36
etch-rate ratio heavy/light = 75.8
power of N_D in n_minus, 1e15 to 1e17 = 0.512
N_D 1e+17 cm^-3: f = 8.38e-03, rate = 0.822 nm/min
N_D 1e+18 cm^-3: f = 2.72e-02, rate = 2.178 nm/min
N_D 1e+19 cm^-3: f = 8.81e-02, rate = 6.568 nm/min
p-type 1e20 cm^-3: f = 1.4e-10, rate = 0.218 nm/min
ratio if level depth = 0.4 eV: 65.9
ratio if level depth = 0.8 eV: 72.6
ratio if deepening = 0.00 eV: 1.00
ratio if deepening = 0.05 eV: 2.69
ratio if deepening = 0.10 eV: 13.93
ratio if deepening = 0.20 eV: 233.61
discrete-charge level shift, heavy = 0.474 eV
discrete-charge level shift, light = 0.025 eV
ratio with these shifts, ions on the interface only = 99.0
inward hop in field = 0.20 nm
field pull, discrete ion, constant donor field = 0.0132 eV, k_minus factor 1.67
field pull, macroscopic, constant donor field = 0.0888 eV, k_minus factor 31.0
heavy tunnelling supply = 9.1e+23 cm^-2 s^-1
Cl flux at 10 mTorr = 3.41e+18 cm^-2 s^-1
Cl use on heavy Si = 6.96e+15 cm^-2 s^-1
model activation energy, light = 0.768 eV
model activation energy, heavy = 0.650 eV
finished without a failed check
```
